## Adhesive contact of crossed cylinders: the Johnson–Kendall–Roberts theory

### Premises and conventions

Two cylinders of equal radius $R$ touch with their axes at right angles in a gas of uniform pressure. Tractions and forces are counted relative to that pressure. The following premises are used.

1. **Geometry.** The contact radius $a$ is small compared with $R$. To second order in the coordinates, the undeformed surfaces at first touch are $z=x^2/2R$ and $z=-y^2/2R$. Their separation is $r^2/2R$ with $r^2=x^2+y^2$, the same as for a sphere of radius $R$ on a plane. The contact is therefore taken as a circle, $r\le a$.
2. **Elasticity.** Both bodies are homogeneous, isotropic and linearly elastic, and they respond as half-spaces. The interface carries no shear traction. With Young's moduli $E_i$ and Poisson ratios $\nu_i$,
$$\frac1{E^*}=\frac{1-\nu_1^2}{E_1}+\frac{1-\nu_2^2}{E_2}.$$
3. **Adhesion.** Separating unit area of contact reversibly, at constant temperature in the gas, costs the work $w>0$. Surfaces outside the contact exert no traction on each other.

The load $P$ is positive in compression. The approach $\delta$ of distant points of the two bodies is zero at first touch of the undeformed surfaces and positive when the bodies move together. Let $u(r)$ be the sum of the two surface displacements, each counted into its own body. Contact requires
$$u(r)=\delta-\frac{r^2}{2R},\qquad r\le a. \tag{1}$$

### The flat-punch solution

Boussinesq's solution for a point load, summed over the pressure $p$ and over both bodies, gives
$$u(\mathbf r)=\frac1{\pi E^*}\int\frac{p(\mathbf r')}{|\mathbf r-\mathbf r'|}\,dA'. \tag{2}$$
Consider the pressure
$$p(r)=\frac{E^*c}{\pi\sqrt{s^2-r^2}},\qquad r<s, \tag{3}$$
where $c$ is a constant length. Use polar coordinates centred on the field point. The area element divided by the distance is then the product of the line element and the angle element. Along a chord of half-length $b$, with $t$ measured from its midpoint, $s^2-r'^2=b^2-t^2$. Each complete chord thus contributes
$$\int_{-b}^{b}\frac{dt}{\sqrt{b^2-t^2}}=\pi .$$
For a field point inside the circle, the chords through it span an angle $\pi$. For a point outside, they span $2\arcsin(s/r)$. Hence
$$u=c\quad(r\le s),\qquad u=\frac{2c}{\pi}\arcsin\frac sr\quad(r>s). \tag{4}$$
The load is
$$\int_0^s 2\pi r\,p\,dr=2E^*sc. \tag{5}$$

### The contact solution at given $a$ and $\delta$

Superpose flat-punch solutions of all radii $s$ from 0 to $a$, with $c=(2s/R)\,ds$. For $r\le a$, equation (4) gives
$$u_H=\int_r^a\frac{2s}{R}ds+\int_0^r\frac{4s}{\pi R}\arcsin\frac sr\,ds
=\frac{a^2-r^2}{R}+\frac{r^2}{2R}=\frac{a^2}{R}-\frac{r^2}{2R}.$$
The second integral follows from $\int_0^1 t\arcsin t\,dt=\pi/8$. This is condition (1) with $\delta_H=a^2/R$. The pressure and load follow from (3) and (5):
$$p_H=\frac{2E^*}{\pi R}\sqrt{a^2-r^2},\qquad P_H=\int_0^a 2E^*s\,\frac{2s}{R}\,ds=\frac{4E^*a^3}{3R}. \tag{6}$$

Now add a flat-punch solution of radius $a$ with $c=-d$. Condition (1) remains satisfied, and
$$\delta=\frac{a^2}{R}-d,\qquad P=P_H-2E^*ad. \tag{7}$$
For given $a$ and $\delta$, the displacement inside the circle and the vanishing traction outside it determine the elastic solution of finite strain energy. Equation (7) therefore covers every state.

The sign of $d$ is restricted by the gap $h$ outside the contact. For $r>a$, $h=r^2/2R-\delta+u$. Using $\int_0^r(4s/\pi R)\arcsin(s/r)\,ds=r^2/2R$ once more,
$$h=\int_a^r\frac{4s}{\pi R}\arccos\frac sr\,ds+\frac{2d}{\pi}\arccos\frac ar .$$
In the integral $\arccos(s/r)\le\arccos(a/r)$, so
$$h\le\frac2\pi\arccos\frac ar\left[\frac{r^2-a^2}{R}+d\right].$$
If $d<0$, the bracket is negative close to the edge and the bodies would interpenetrate. Hence $d\ge0$, and then $h>0$ for all $r>a$.

### Energy and equilibrium

The elastic energy $U_E$ depends on the final state, so it can be found along a convenient path. First load without adhesion until the contact radius is $a$. Then hold $a$ fixed and withdraw the bodies by $d$. The work done on the bodies is
$$U_E=\int_0^a\frac{4E^*s^3}{3R}\,\frac{2s}{R}\,ds-\int_0^d(P_H-2E^*at)\,dt
=\frac{8E^*a^5}{15R^2}-\frac{4E^*a^3}{3R}d+E^*ad^2 .$$
At fixed $\delta$, (7) gives $\partial d/\partial a=2a/R$. Therefore
$$\left(\frac{\partial U_E}{\partial a}\right)_\delta
=\frac{8E^*a^4}{3R^2}-\frac{4E^*a^2d}{R}+E^*d^2
+\frac{2a}{R}\left(-\frac{4E^*a^3}{3R}+2E^*ad\right)=E^*d^2. \tag{8}$$
With the adhesion energy included, $U=U_E-\pi wa^2$. Equilibrium of the contact edge requires $E^*d^2=2\pi wa$. Since $d\ge0$,
$$d=\sqrt{\frac{2\pi wa}{E^*}},\qquad
\boxed{\delta=\frac{a^2}{R}-\sqrt{\frac{2\pi wa}{E^*}}},\qquad
P=\frac{4E^*a^3}{3R}-\sqrt{8\pi wE^*a^3}. \tag{9}$$

To solve for $a$, write the last relation as $(P_H-P)^2=8\pi wE^*a^3=6\pi wR\,P_H$, or
$$P_H^2-2(P+3\pi wR)P_H+P^2=0. \tag{10}$$
The larger root gives
$$\boxed{a^3=\frac{3R}{4E^*}\left[P+3\pi wR+\sqrt{6\pi wRP+(3\pi wR)^2}\right]}. \tag{11}$$
The choice of this root is justified next.

### Stability and pull-off under load control

At prescribed $P$, the potential is $V=U-P\delta$. Since $\partial U_E/\partial\delta=P_H-2E^*ad$ and $\partial^2U_E/\partial\delta^2=2E^*a>0$ at fixed $a$, minimising $V$ over $\delta$ reproduces the load in (7). What remains is a function of $a$ with
$$\frac{dV}{da}=\frac{(P_H-P)^2}{4E^*a^2}-2\pi wa. \tag{12}$$
Differentiating again and inserting equilibrium gives
$$\frac{d^2V}{da^2}=E^*d\left(\frac{4a}{R}-\frac{3d}{a}\right)=\frac da\,\frac{dP}{da},$$
where $dP/da$ is taken along (9). Stability requires $d<4a^2/3R$. Multiplying by $2E^*a$ turns this into $P_H-P<2P_H$, or $P_H>-P$.

The product of the roots of (10) is $P^2$. For $P<0$ with two distinct real roots, the larger exceeds $|P|$ and is stable, while the smaller is less than $|P|$ and is unstable. For $P>0$, the smaller root is less than $P$; it would need $d<0$ and is excluded. For $P=0$, the smaller root is $a=0$. Thus (11) is the stable branch of finite contact.

The two roots merge when the square root in (11) vanishes at finite $a$:
$$\boxed{P_L=-\frac32\pi wR},\qquad a_L^3=\frac{9\pi wR^2}{8E^*}. \tag{13}$$
For a slightly more negative $P$, (10) has no real root. Then (12) is positive for every $a>0$, so the energy falls as the contact shrinks, and the bodies separate.

### Pull-off under fixed grips

At prescribed $\delta$, (8) and equilibrium give
$$\left(\frac{\partial^2U}{\partial a^2}\right)_\delta=\frac{4E^*ad}{R}-2\pi w
=E^*d\left(\frac{4a}{R}-\frac da\right)=2E^*d\,\frac{d\delta}{da},$$
with $d\delta/da$ taken along (9). The contact is stable for $d<4a^2/R$, a weaker condition than under load control. The limit $d=4a^2/R$, combined with $d^2=2\pi wa/E^*$, gives
$$a_G^3=\frac{\pi wR^2}{8E^*}.$$
Here $\delta=a_G^2/R-4a_G^2/R=-3a_G^2/R$, so
$$\boxed{\delta_G=-\frac34\left(\frac{\pi^2w^2R}{E^{*2}}\right)^{1/3}}. \tag{14}$$
The load follows from (9):
$$\boxed{P_G=\frac{\pi wR}{6}-\pi wR=-\frac56\pi wR}. \tag{15}$$
Along (9), $\delta$ decreases with $a$ up to $a_G$ and increases beyond it, so $\delta_G$ is its minimum. For $\delta<\delta_G$, $a^2/R-\delta$ exceeds $\sqrt{2\pi wa/E^*}$ for every $a>0$. Then $(\partial U/\partial a)_\delta>0$, and the contact shrinks until the bodies separate.

### Numerical illustration: crossed oxide cylinders in dry nitrogen

Take two crossed cylinders of a model interlayer-dielectric oxide in dry nitrogen, each of radius $R=$ 10 mm and pressed together with $P=$ 10 mN. The model parameters are assumed: Young's modulus 70 GPa, Poisson ratio 0.2, and work of adhesion in nitrogen $w=$ 0.1 J/m². For equal materials,
$$E^*=\frac{E}{2(1-\nu^2)},$$
which gives $E^*=$ 36.5 GPa.

Equation (11) gives the contact radius under the applied load and at zero load. Equations (13)–(15) give the two pull-off states, and (9) supplies the remaining approaches.

| State | $P$ (mN) | $a$ (µm) | $\delta$ (nm) |
|---|---:|---:|---:|
| Applied load | 10 | 19.5 | 19.7 |
| Zero load | 0 | 15.7 | 8.23 |
| Pull-off, load control | −4.71 | 9.90 | −3.26 |
| Pull-off, fixed grips | −2.62 | 4.76 | −6.79 |

In all four states $a$ is less than $R/100$, consistent with the small-contact premise. If the load is prescribed, this model contact separates at a tensile force of 4.71 mN. If the approach is prescribed, it survives beyond that point and separates at $\delta=$ −6.79 nm, where the tensile force has fallen to 2.62 mN.